Matsubara dynamics: smooth imaginary-time modes and the conserved phase

Q. You claim that quantum statistics can be joined to classical trajectories without spoiling the Boltzmann distribution. Which quantity are you approximating, and from what starting point?

A. One particle in one dimension, H = p²/2m + V(q), with V smooth and confining, in atomic units (ħ = 1). For observables A(q) and B(q) the target is the Kubo-transformed function

C_AB(t) = (1/βZ) ∫₀^β dτ Tr[ e^{−τH} A e^{−(β−τ)H} B(t) ], B(t) = e^{iHt} B e^{−iHt}.

Split e^{−βH} into N factors e^{−β_N H}, with β_N = β/N and N odd, and call the gap after the l-th factor slot l. Put B(t) in one slot and A in another, and average over both. When they share a slot, use ½[A B(t) + B(t) A]. The trace is cyclic, so all N positions of B give the same number, and the average over the position of A is the trapezoidal rule for the τ integral, with error O(N⁻²).

Each slot holds an operator O_l, either B(t) or the identity. Write its matrix elements through the Weyl symbol,

⟨q+Δ/2| O |q−Δ/2⟩ = (1/2π) ∫dp O_W(q,p) e^{ipΔ}.

Inserting position states on both sides of every slot gives

C_N(t) ∝ ∫dq dp dΔ Π_l ⟨q_{l−1}−Δ_{l−1}/2| e^{−β_N H} |q_l+Δ_l/2⟩ e^{ip_lΔ_l} × Ā × (1/N)Σ_l [B(t)]_W(q_l,p_l),

with q_0 = q_N and Ā = (1/2N)Σ_k [A(q_k+Δ_k/2) + A(q_k−Δ_k/2)]. Constant prefactors are fixed by C = 1 for A = B = 1.

Q. And the time dependence of the symbol?

A. Take matrix elements of dO/dt = i[H,O] between x = q+Δ/2 and x′ = q−Δ/2. Since ∂_x = ½∂_q + ∂_Δ and ∂_x′ = ½∂_q − ∂_Δ, we have ∂_x² − ∂_x′² = 2∂_q∂_Δ. The kinetic part is −(i/m)∂_q∂_Δ, and ∂_Δ brings down ip, which gives (p/m)∂_q. The potential part multiplies the element by i[V(q+Δ/2) − V(q−Δ/2)]. Because Δe^{ipΔ} = −i∂_p e^{ipΔ}, integration by parts replaces Δ by +i∂_p acting on O_W. Expanding in Δ,

L = (p/m)∂_q − V′∂_p + (1/24)V‴∂_p³ − … = (p/m)∂_q − 2V sin(½ ←∂_q →∂_p),

where the left arrow acts on V and the right arrow on the symbol. The operators L_l of different beads commute and annihilate functions that do not depend on their own bead. With L_N = Σ_l L_l and B_N = (1/N)Σ_l B(q_l), the last factor of C_N is therefore e^{L_N t}B_N.

Q. Then the beads evolve independently and each is fully quantum. I see no small parameter.

A. It appears in Fourier modes. Let τ_l = lβ_N, ω_n = 2πn/β, and

f_0 = 1, f_n = √2 sin ω_nτ, f_{−n} = √2 cos ω_nτ (n > 0).

For odd N and |n|, |k| ≤ (N−1)/2 these obey (1/N)Σ_l f_n(τ_l)f_k(τ_l) = δ_nk. Write q_l = Σ_n f_n(τ_l)Q_n, so that Q_n = (1/N)Σ_l f_n(τ_l)q_l, and expand p_l in P_n and Δ_l in D_n alike. The chain rule gives ∂/∂q_l = (1/N)Σ_n f_n(τ_l)∂/∂Q_n, and the same for p. Orthogonality then yields

Σ_l p_l∂_{q_l} = Σ_n P_n∂_{Q_n}, Σ_l ←∂_{q_l} →∂_{p_l} = (1/N)Σ_n ←∂_{Q_n} →∂_{P_n} ≡ Λ/N.

Let U_N = (1/N)Σ_l V(q_l). Its mixed derivatives between beads vanish, so the sum of the single-bead sines equals one sine of the summed argument:

L_N = Σ_n (P_n/m)∂_{Q_n} − 2N U_N sin(Λ/2N).

The place of ħ is taken by 1/N. This alone makes nothing classical, because Λ contains N terms. The approximation is to keep in L_N the derivatives of the M lowest modes, |n| ≤ M̄ = (M−1)/2 with M odd, and to drop the rest. I call the kept modes smooth and the others rough. With M fixed, the term of order Λ³ carries 1/N².

To see the size directly, act on e^{ia·P} with a confined to smooth modes. Then a·P = Σ_l p_lα_l/N with α_l = Σ_n a_n f_n(τ_l), so i∂_{p_l} becomes −α_l/N, and the potential part of L_N multiplies the exponential by

−i Σ_l [V(q_l+α_l/2N) − V(q_l−α_l/2N)] = −i [ a·∇U_N + (1/24N²)(1/N)Σ_l V‴(q_l)α_l³ + … ].

The first term is the classical force term, since ∂U_N/∂Q_n = (1/N)Σ_l V′(q_l)f_n(τ_l). For the quartic model used below the series stops at the second term. For one fixed a the numerical check finds the difference to be 5.906×10⁻³ fs⁻¹ at N = 16 and 1.476×10⁻³ fs⁻¹ at N = 32, the factor 4 of an N⁻² law. At fixed M the limit N → ∞ leaves

Σ_{|n|≤M̄} [ (P_n/m)∂_{Q_n} − (∂U_N/∂Q_n)∂_{P_n} ].

Q. If A and B are eventually built from smooth modes, the dropped derivatives have nothing to act on. Is the truncation not harmless?

A. It is harmless for the first action of L_N and not for later ones. Acting on a function of smooth variables, L_N produces ∂U_N/∂Q_n, which depends on the rough Q_r. The next action contains (P_r/m)∂/∂Q_r, which does not vanish on it. For V = ½kq², orthogonality gives U_N = ½kΣQ_n², each mode moves alone, and the smooth modes are propagated without error. For anharmonic V the truncation is an approximation, and nothing in this derivation shows that its error vanishes as M grows.

Q. The weight still depends on all N modes and on Δ. Where does a phase come from?

A. From the Δ integral. Use the symmetric short-time form

⟨x|e^{−β_N H}|x′⟩ ∝ exp{ −m(x−x′)²/2β_N − β_N[V(x)+V(x′)]/2 },

whose error in the full product is O(N⁻²). Here x′−x = (q_l − q_{l−1}) + (Δ_l + Δ_{l−1})/2. With φ = ω_nτ_l, δ = 2πn/N, s_n = sin(πn/N) and c_n = cos(πn/N),

sin φ − sin(φ−δ) = 2s_n cos(φ−δ/2), cos φ − cos(φ−δ) = −2s_n sin(φ−δ/2),

while the half-sums of the same pairs are c_n sin(φ−δ/2) and c_n cos(φ−δ/2). Everything is expressed in f_n at the midpoints τ_l − β_N/2, where the same orthogonality holds. For n > 0 the sine coefficient is c_nD_n − 2s_nQ_{−n}. The cosine coefficient is c_nD_{−n} + 2s_nQ_n, which is the same expression with n → −n because s_{−n} = −s_n. Using 1/β_N = N/β and Σ_l p_lΔ_l = NΣ_n P_nD_n, the kinetic exponent is

−(mN²/2β) Σ_n (c_nD_n − 2s_nQ_{−n})² + iN Σ_n P_nD_n.

After the truncation no rough P_n enters the evolved B, so ∫dP_n e^{iNP_nD_n} ∝ δ(D_n). Setting D_n = 0 leaves each rough mode with exp(−βm ω̃_n²Q_n²/2), ω̃_n = 2N s_n/β.

For a smooth mode put y = c_nD_n − 2s_nQ_{−n}, so D_n = (y + 2s_nQ_{−n})/c_n. Ignore for a moment the Δ inside V and A. From ∫dy e^{−κy²+iby} ∝ e^{−b²/4κ}, with κ = mN²/2β and b = NP_n/c_n, the mode contributes

exp[ −βP_n²/(2m c_n²) + 2iN tan(πn/N) P_nQ_{−n} ].

The width of y is √(β/m)/N, its complex centre ib/2κ is iβP_n/(mNc_n), and 2s_nQ_{−n} ≈ 2πnQ_{−n}/N. All are O(1/N), so Δ_l is O(1/N) at fixed M. In the potential, ½[V(q+Δ/2) + V(q−Δ/2)] = V + V″Δ²/8 + …, a change of O(N⁻²), and the same holds for Ā. As N → ∞, c_n → 1 and 2N tan(πn/N) → 2πn = βω_n, with relative corrections O(n²/N²). The smooth factor becomes

exp[ −βΣP_n²/2m + iβθ ], θ = Σ_{|n|≤M̄} ω_n Q_{−n}P_n.

The numerical check does the Gaussian integral by matrix algebra in bead space. It confirms the finite-N formula at N = 9, and for M = 5 the logarithm of the weight differs from its limit by 3.25×10⁻³ at N = 101 and 8.19×10⁻⁴ at N = 201, a ratio of 3.97 against (201/101)² = 3.96.

Q. The rough coordinates are still inside U_N. You cannot simply wish them away.

A. Removing them is a second approximation, and its static size can be estimated. Under the springs alone, neglecting the curvature of V, mode n has variance 1/(βm ω̃_n²). Since f_n² + f_{−n}² = 2, the variance added at any point of the path is the sum of these. For N → ∞,

σ² = 2Σ_{n>M̄} β/(4π²m n²).

The midpoint expansion ∫_{n−½}^{n+½} dx/x² = 1/n² + 1/(4n⁴) + …, summed from M̄+½ = M/2, gives Σ1/n² = 2/M − (1/12)(2/M)³ + …, so

σ² = [β/(π²mM)] [1 − 1/(3M²) + O(M⁻⁴)].

At finite N the sum is 2Σ β/(4mN²s_n²) over M̄ < n ≤ (N−1)/2. Its midpoint integral from M/2 to N/2 is (β/2πmN) cot(πM/2N), and cot x = 1/x − x/3 + … adds the term −π²M²/(12N²) to the bracket. This term is included in the test against the direct sum. Averaging over the rough part changes V by ½V″σ² at leading order, which is O(1/M), and likewise A and B. Setting the rough modes to zero and letting the bead sums become integrals over the smooth path q(τ) = Σ_{|n|≤M̄} f_n(τ)Q_n gives Matsubara dynamics:

C_M(t) = (1/Z_M) ∫dQ dP e^{−β(H_M − iθ)} A_M e^{L_M t}B_M,

H_M = ΣP_n²/2m + U_M, U_M = (1/β)∫₀^β V(q(τ))dτ, L_M g = {g, H_M},

with A_M and B_M defined like U_M, Z_M the integral of the weight, and {g,h} = Σ(∂_Q g ∂_P h − ∂_P g ∂_Q h). For M = 1 there is no phase, U_1 = V(Q_0), and this is classical mechanics.

Q. Classical motion conserves H_M. Why should it conserve θ for an arbitrary potential?

A. Because of a symmetry that holds for any differentiable V. Shift the path, q(τ) → q(τ+s). For n > 0, df_n/dτ = ω_n f_{−n} and df_{−n}/dτ = −ω_n f_n. Collecting the coefficient of each f_k in dq/dτ, and using ω_{−n} = −ω_n, gives one formula for all k:

dQ_k/ds = −ω_k Q_{−k}.

Each pair (Q_n, Q_{−n}) rotates at rate ω_n, so the shifted path stays among the M smooth modes. Orthogonality also gives θ = −(1/β)∫₀^β p(τ) q′(τ)dτ. The derivatives of θ are ∂θ/∂P_n = ω_nQ_{−n} and, from the term with index −n, ∂θ/∂Q_n = −ω_nP_{−n}. Hence {Q_n, −θ} = −ω_nQ_{−n} and {P_n, −θ} = −ω_nP_{−n}: −θ generates the shift of both q(τ) and p(τ). Now

dθ/dt = L_Mθ = −Σ_n ω_nP_nP_{−n}/m − Σ_n ω_nQ_{−n} ∂U_M/∂Q_n.

The first sum cancels between n and −n, because ω_n is odd in n and P_nP_{−n} is even. The second is Σ(dQ_n/ds)(∂U_M/∂Q_n) = dU_M/ds, and

dU_M/ds = (1/β)∫₀^β V′(q) q′ dτ = [V(q(β)) − V(q(0))]/β = 0,

since the path is periodic. So L_Mθ = 0. This is Noether's theorem for rotation of the closed path around the imaginary-time circle, with −θ as the momentum conjugate to the origin of τ.

Q. Grouping terms, θ = Σ_{n>0} ω_nℓ_n with ℓ_n = Q_{−n}P_n − Q_nP_{−n}. Perhaps each ℓ_n is a conserved angular momentum and your symmetry is beside the point.

A. For M = 3 there is a single ℓ and the two statements coincide. For M = 5 write pair n as √2 r_n cos(ω_nτ − φ_n). The τ average of q³ contains

3 × 2√2 r_1²r_2 × ¼ cos(2φ_1 − φ_2) = (3/√2) r_1²r_2 cos(2φ_1 − φ_2),

because cos² supplies ½cos of the double angle and the average with the second cosine supplies another ½. Rotating one pair alone changes this term, so it exerts a torque on ℓ_1 and ℓ_2. The shift φ_n → φ_n − ω_ns leaves 2φ_1 − φ_2 unchanged, as ω_2 = 2ω_1. On the trajectory of the example below, the n = 1 part βω_1ℓ_1 sweeps a range of 4.19 in 200 fs, while βθ stays within the asserted bound of 10⁻⁷. A Morse potential (D = 1 eV, a = 1 Å⁻¹, 64 quadrature points) behaves the same way, with a range of 3.35 for the n = 1 part. These runs use an adaptive Runge–Kutta integrator that does not conserve θ by construction.

Q. A ring of N beads has cyclic symmetry too. Is that not enough?

A. No. The formula dθ/dt = dU/ds holds for any U(Q), so conservation of θ needs invariance of U under infinitesimal s. A bead average keeps the harmonic e^{iω_jτ} whenever N divides j, since (1/N)Σ_l e^{2πijl/N} is then 1 and is otherwise 0. The surviving harmonics with j ≠ 0 vary with s. For a polynomial V of degree d, V(q(τ)) has harmonics up to j = dM̄, so the bead average equals U_M once N > dM̄. For d = 4 and M = 5 the threshold is N > 8. At the example point dθ/dt is 9.64×10⁻³ eV/fs for N = 5, −7.11×10⁻⁵ eV/fs for N = 8, and zero to rounding error for N = 9. With N = M = 5, βθ ranges over 9.3 in 200 fs.

The symmetry also breaks if rough modes are frozen at non-zero values, which is the situation after the truncation and before they are set to zero. Then θ rotates the smooth part of the path against a fixed pattern. With Q_3 frozen at its spring width 0.0213 Å, βθ ranges over 1.78 in 200 fs. Conservation at finite M thus rests on both approximations together.

Q. What does conservation buy?

A. Let ρ = e^{−β(H−iθ)}. The flow preserves phase-space volume, so ∫ρ Lg = −∫g Lρ, and LH = 0 gives Lρ = iβρ Lθ. With L_Mθ = 0 the weight is stationary and ⟨B_M(t)⟩ does not change. Taking the point reached at time t as integration variable, with unit Jacobian and unchanged ρ, gives C_AB(t) = C_BA(−t). The reflection Q_n, P_n → −Q_n, −P_n for n > 0 sends q(τ) to q(−τ). It leaves H_M, A_M, B_M and the equations of motion alone and reverses every ℓ_n, so C equals its complex conjugate and e^{iβθ} may be replaced by cos βθ. The reversal P → −P also flips θ, so C(−t) = C(t)* = C(t).

The stationary distribution is the quantum one at this M. Let v_n = ω_nQ_{−n}. Completing the square,

−βP_n²/2m + iβv_nP_n = −(β/2m)(P_n − imv_n)² − βm v_n²/2,

so at fixed Q each P_n has mean imv_n and variance m/β, and integrating it out leaves the ring-polymer springs exp(−βmΣω_n²Q_n²/2).

The price of a broken symmetry follows from the same formulas. Let G = dU/ds = −v·∇U = Lθ. Then ⟨L²U⟩ = −iβ⟨(LU)G⟩, and LU = P·∇U/m averages over P to iv·∇U = −iG, so

d²⟨U⟩/dt² at t = 0 equals −β⟨G²⟩.

For M = 3 in the model, with ⟨L²U⟩ written out from its definition, three-dimensional quadrature gives −5.62×10⁻⁵ eV/fs² on both sides for N = 3, and zero to rounding error for N = 5, which exceeds dM̄ = 4.

Q. Is there a case where the phase, and its sign, can be held against quantum mechanics?

A. The harmonic oscillator, V = ½mω²q². The spring form gives ⟨Q_n²⟩ = g_n = 1/[βm(ω² + ω_n²)], and the conditional mean of P_n gives ⟨Q_{−n}P_n⟩ = imω_ng_n. With Q_n(t) = Q_n cos ωt + P_n sin ωt/(mω),

⟨Q_nQ_n(t)⟩ = g_n cos ωt, ⟨Q_{−n}Q_n(t)⟩ = i(ω_n/ω) g_n sin ωt.

For A = B = q², A_M = ΣQ_n², and Wick's theorem gives ⟨A⟩² + 2Σ_{n,k}⟨Q_nQ_k(t)⟩²:

C_M(t) = (Σg_n)² + 2Σ g_n² [cos²ωt − (ω_n/ω)² sin²ωt].

The negative term is the square of the imaginary correlation and comes from the phase. The omitted tails of Σg_n and Σg_n²ω_n² both fall as Σ1/n², so the truncation error is O(1/M). For ħω = 0.0792 eV at 300 K and t = 15 fs, diagonalization on a grid gives 5.375×10⁻⁴ Å⁴. M = 1, 3 and 21 give 3.29, 4.29 and 5.18×10⁻⁴ Å⁴, the last 3.6% below the grid value. The errors at M = 2001 and 4001 are −2.07×10⁻⁷ and −1.04×10⁻⁷ Å⁴, and their 1/M extrapolation meets the grid value within the asserted relative bound of 10⁻⁶.

This function is blind to the sign of θ. The integrand of the Kubo function, G(τ,t) = Tr[e^{−τH} q e^{−(β−τ)H} q(t)]/Z, is not. Its Matsubara form is Σ_{n,k} f_n(τ)f_k(0)⟨Q_nQ_k(t)⟩. Here f_k(0) is 1, √2 and 0 for k = 0, k < 0 and k > 0, so the cross term pairs Q_n with Q_{−n}(t), n > 0, and carries ω_{−n} = −ω_n:

G_M = cos ωt Σ_n g_n cos ω_nτ − (2i/ω) sin ωt Σ_{n>0} ω_ng_n sin ω_nτ.

At τ = β/4 and t = 15 fs the grid gives −0.00363 − 0.00982i Ų and M = 4001 gives −0.00363 − 0.00981i Ų. The opposite sign of θ would give the complex conjugate.

Q. Now an anharmonic case with numbers.

A. Take round model parameters: m = 1 u = 103.6427 eV fs²/Ų, T = 300 K, V = ½kq² + c₃q³ + c₄q⁴ with k = 1.5 eV/Ų, c₃ = 2 eV/ų, c₄ = 10 eV/Å⁴. Restoring ħ, ω_n = 2πn/(βħ), with βħ = 0.658212/0.025852 = 25.461 fs and ω_1 = 2π/25.461 = 0.24678 fs⁻¹.

The M = 5 point has, for n = −2…2, Q = (0.05, −0.10, 0.10, 0.08, −0.04) Å and P = (1, −1.5, 0.5, 2, 1) eV fs/Å. The terms nQ_{−n}P_n are

(−2)(−0.04)(1) + (−1)(0.08)(−1.5) + 0 + (1)(−0.10)(2) + (2)(0.05)(1) = 0.08 + 0.12 − 0.20 + 0.10 = 0.10,

so θ = 0.10 × 0.24678 = 0.024678 eV (9.07×10⁻⁴ hartree) and βθ = 0.024678/0.025852 = 0.9546. With ΣP² = 8.5 the kinetic energy is 8.5/207.285 = 0.04101 eV, and adding U_M = 0.06923 eV gives H_M = 0.11024 eV. The trajectories quoted above start here.

For M = 3, quadrature with the springs gives ⟨q²⟩ = 0.01561 Ų, against 0.02329 Ų if the phase is left out. Phase-weighted trajectories from 16 × 8192 Sobol points give values between 0.01557 and 0.01566 Ų over 60 fs, with standard errors up to 0.00009 Ų. The average stays at the spring value and does not relax toward the phase-free one. At 30 fs, C for (q, q²) is −5.92×10⁻⁴ ų and differs from C for (q², q) by (−0.6 ± 0.7)×10⁻⁵ ų, as detailed balance and evenness require.

The reference for C_qq is the same one-dimensional model diagonalized on a finite grid with 30 states and no bath. In Ų:

t/fs   quantum   M=1   M=3
0   0.00890   0.01149   0.00997
20   −0.00653   −0.00951   −0.00793
30   0.00509   −0.00157   0.00222
50   −0.00535   0.00372   −0.00139

At t = 0 the values are 0.0318, 0.0410 and 0.0356 bohr². Relative to the quantum value, M = 1 is high by 0.00259/0.00890 = 29% and M = 3 by 0.00107/0.00890 = 12%. The rms errors over 0–40 fs are 0.00369 and 0.00165 Ų, or 41% and 19% of the quantum C_qq(0).

Q. That is an improvement, but 12% at t = 0 and a large miss at 50 fs are not convergence. Why not raise M?

A. M = 3 is far from converged here. At t = 0 no dynamics enters, so that discrepancy is the neglect of the rough modes, whose spring variance is 5.28×10⁻³ Ų, a third of ⟨q²⟩. At leading order the term ½V″σ² adds 12c₄σ² = 120 × 0.00528 = 0.63 eV/Ų to the force constant, a stiffening that M = 3 lacks. It is a conjecture that this missing stiffness accounts for much of the later mismatch; the calculation does not separate it from the error of the truncated dynamics.

Raising M is costly because of the phase itself. The mean of e^{iβθ} over the phase-free weight is the ratio of the configuration integrals with and without springs, 0.3363 by quadrature and 0.3358 ± 0.0005 by sampling at M = 3. For a harmonic well each of the modes ±n contributes the ratio of Gaussian widths ω/√(ω² + ω_n²), so the mean phase is

Π_{n=1}^{M̄} ω²/(ω² + ω_n²),

and each further pair multiplies it by a factor that falls as 1/n² once ω_n exceeds ω. This mean is the denominator of every sampled average, so the relative statistical error grows as its inverse, while the static error falls as 1/M.

Numerical output

The listing is left out here. The program's output:

```
T = 300 K, kT = 0.025852 eV, m = 1 u = 103.6427 eV fs^2/A^2, hbar = 0.658212 eV fs
k = 1.5 eV/A^2, c3 = 2.0 eV/A^3, c4 = 10.0 eV/A^4
beta*hbar = 25.4608 fs, w_1 = 0.24678 1/fs, m w_1^2 = 6.3118 eV/A^2
M=5 point, n=-2..2: Q = [ 0.05 -0.1   0.1   0.08 -0.04] A
M=5 point, n=-2..2: P = [ 1.  -1.5  0.5  2.   1. ] eV fs/A
theta = 0.024678 eV = 9.0690e-04 hartree, beta*theta = 0.954584
|log weight - limit|: N=101 3.246e-03, N=201 8.186e-04, ratio 3.966
U_M at the M=5 point = 0.069233 eV
quantum minus classical force term: N=16 5.9055e-03, N=32 1.4764e-03 1/fs
rough-mode variance with N = 20001 beads, leading = beta hbar^2/(pi^2 m M):
  M=3: sum 5.283044e-03, leading 5.461069e-03, corrected 5.258807e-03 A^2
  M=101: sum 1.622013e-04, leading 1.622100e-04, corrected 1.622013e-04 A^2
d theta/dt = dU/ds with N=5 beads, M=5: 9.6436e-03 eV/fs
d theta/dt = dU/ds with N=8 beads, M=5: -7.1072e-05 eV/fs
d theta/dt = dU/ds with N=9 beads, M=5: 1.7347e-18 eV/fs
200 fs, smooth M=5: H_M = 0.110239 eV, range beta*theta 4.0e-11, range of n=1 part 4.1947
200 fs, Morse D=1.0 eV a=1.0 1/A: range beta*theta 4.6e-11, n=1 part 3.3453
200 fs, N=M=5 beads: range beta*theta 9.3191
200 fs, frozen Q_3 = 0.02133 A: range beta*theta 1.7790
harmonic: hbar*w = 0.07918 eV, t = 15 fs, quantum C_q2q2 = 5.374944e-04 A^4
C_q2q2: M=1 3.2891e-04, M=3 4.2876e-04, M=21 5.1834e-04 A^4
C_q2q2 error: M=2001 -2.0747e-07, M=4001 -1.0378e-07 A^4
G(tau=beta hbar/4): quantum -0.00363-0.00982j, Matsubara M=4001 -0.00363-0.00981j A^2
d2<U>/dt2, M=3, N=3: direct -5.6177e-05, -beta<(dU/ds)^2> -5.6177e-05 eV/fs^2
d2<U>/dt2, M=3, N=5: direct 1.0482e-20, -beta<(dU/ds)^2> -1.9233e-35 eV/fs^2
M=3 quadrature: mean phase 0.33626, <q^2> 0.015606 A^2, <Q_0^2> 0.009972 A^2
M=3 <q^2> with the phase omitted = 0.023294 A^2
sampling: 16x8192 Sobol points, dt = 0.2 fs, mean phase 0.3358 +- 0.0005
quantum: E1-E0 = 0.11533 eV, E2-E1 = 0.14128 eV
t/fs  C_qq quantum, M=1, M=3 (+-), <q^2>(t) M=3 (+-), all A^2
   0   0.00890   0.01149   0.00997 (0.00003) 0.01561 (0.00004)
  10  -0.00060   0.00137   0.00017 (0.00004) 0.01564 (0.00007)
  20  -0.00653  -0.00951  -0.00793 (0.00005) 0.01564 (0.00009)
  30   0.00509  -0.00157   0.00222 (0.00003) 0.01560 (0.00006)
  40   0.00670   0.00873   0.00802 (0.00006) 0.01557 (0.00009)
  50  -0.00535   0.00372  -0.00139 (0.00004) 0.01565 (0.00006)
  60  -0.00265  -0.00482  -0.00454 (0.00005) 0.01566 (0.00008)
t=30 fs: C_(q,q2) -5.921e-04, minus C_(q2,q) -6.0e-06 +- 7.4e-06 A^3
rms error of C_qq, 0-40 fs: M=1 0.00369, M=3 0.00165 A^2
C_qq(0): quantum 0.03178, M=3 0.03561, M=1 0.04102 bohr^2
tests ok
```
